**Question.** I am replacing the TaN gate of a charge-trap cell by platinum. The blocking layer is Al₂O₃ and the cell is erased with a negative gate voltage. The higher work function raises the barrier $\phi_b$ that gate electrons face. At the same gate voltage it also raises the field $E_b$ in the blocking layer, which helps them through. The Fowler–Nordheim exponent seems to say that injection falls if $qE_bT_b>\tfrac23\phi_b$, where $T_b$ is the whole stack expressed as blocking-layer thickness. Can the cell end up on the wrong side of this condition? How does the benefit scale with voltage, thickness and trapped charge?

---

**Answer.** The inequality is the correct sign condition for the Fowler–Nordheim exponent. Its wrong side, however, lies outside the range in which that exponent applies. A triangular barrier inside the blocking layer already requires $qE_bT_b\ge\phi_b$. Below that field the barrier is a trapezoid, and a higher work function still makes it harder to cross. The derivation below gives the scaling as well.

## Premises and the field

The cell is one-dimensional, with fixed trapped charge and no other charge in the dielectrics. The gate is at $-V$ with $V>0$, and $E_b>0$ is the magnitude of the field in the blocking layer. Barriers are energies, and $q>0$ is the elementary charge. Electrons start at the gate Fermi level and tunnel with a constant mass $m$. The exponent is the WKB one, without image force. The substrate band bending is held fixed.

Let layer $i$ have thickness $t_i$ and relative permittivity $\varepsilon_i$. The blocking layer has $t_b$ and $\varepsilon_b$. Define

$$T_b=\varepsilon_b\sum_i\frac{t_i}{\varepsilon_i},\qquad f=\frac{t_b}{T_b}\le 1 .$$

Let $W$ be the energy from the substrate Fermi level to the blocking-layer conduction edge, extrapolated to the substrate surface with the band offsets removed. The gate Fermi level lies $qV$ above that of the substrate, and the conduction edge at the gate lies $\phi_b$ higher still. The electrostatic energy drop over the stack is therefore $qV+\phi_b-W$.

A sheet of $N$ trapped electrons per area raises the displacement on its substrate side by $qN$. If $T_s$ is the equivalent thickness between sheet and substrate, adding the layer drops gives

$$qE_bT_b=A+\phi_b,\qquad A=qV-W-Q,\qquad Q=\frac{q^2NT_s}{\varepsilon_b\varepsilon_0}.$$

At fixed $V$ and $N$, a barrier rise $\delta$ thus raises $E_b$ by $\delta/(qT_b)$.

## Dimensional analysis

The exponent depends on $\phi_b$, $qE_b$, $T_b$, $t_b$ and $\hbar^2/m$. These five quantities contain two independent dimensions, energy and length, so three groups remain:

$$u=\frac{qE_bT_b}{\phi_b}=1+\frac{A}{\phi_b},\qquad f=\frac{t_b}{T_b},\qquad \sigma=\frac{T_b\sqrt{2m\phi_b}}{\hbar}.$$

A finite change of gate adds a fourth group, $r=\delta/\phi_b$. The combination $v=fu=qE_bt_b/\phi_b$ compares the drop over the blocking layer with the barrier.

For $v\ge1$ the barrier is a triangle that ends inside the blocking layer. Integrating $2\sqrt{2m(\phi_b-qE_bx)}/\hbar$ from the gate to $x=\phi_b/(qE_b)$ gives

$$S=\frac{4\sqrt{2m}\,\phi_b^{3/2}}{3\hbar qE_b}=\frac{4\sigma}{3u}.$$

The exponential factor in the current is $e^{-S}$.

One scaling follows at once. Multiply all thicknesses by $\lambda$ and keep $V$ and $Q$ fixed, which means $N\propto1/\lambda$. Then $u$ and $f$ stay fixed and $S\propto\lambda$. Thickness scales the size of the effect, while its sign in the Fowler–Nordheim formula depends on the energies $A$ and $\phi_b$.

## The sign condition and its range

Since $S\propto\phi_b^{3/2}/(A+\phi_b)$ at fixed voltage and charge,

$$g\equiv\frac{d\ln S}{d\ln\phi_b}=\frac32-\frac1u .$$

The first term is the higher barrier and the second is the stronger field. For a small rise, $S$ grows if and only if $u>2/3$, that is,

$$qE_bT_b>\tfrac23\phi_b .$$

The triangle requires $v=fu\ge1$, hence $u\ge1/f\ge1$. The condition is then fulfilled, and the slope is bounded:

$$\frac32-f\;\le\;g\;<\;\frac32 .$$

At fixed field the slope would be $3/2$. At fixed voltage at least the fraction $1-2f/3$ of it survives, and this is no less than one third because $f\le1$.

**A proof for any barrier shape.** Let $s$ be the depth below the gate in equivalent blocking-layer thickness, running from 0 to $T_b$. The rise $\delta$ lifts the band edge at the gate by $\delta$, and the added field lowers the edge at depth $s$ by $\delta s/T_b$. The net change is

$$\Delta U(s)=\delta\left(1-\frac{s}{T_b}\right)\ge0 .$$

The barrier rises everywhere in front of the substrate. The WKB integrand grows with the local barrier, so its integral cannot fall. This holds for a finite $\delta$, for several layers and for any fixed distribution of trapped charge. The reversal at $u<2/3$ comes from using the triangle formula where the triangle would extend past the end of the blocking layer.

## Small and large work-function rise

While the triangle persists, the ratio of the new exponent to the old one is

$$\frac{S_1}{S_0}=\frac{(1+r)^{3/2}}{1+r/u},$$

with $u$ and $r$ taken at the old gate. For small $r$,

$$\frac{S_1}{S_0}=1+\left(\frac32-\frac1u\right)r+\left(\frac38-\frac{3}{2u}+\frac1{u^2}\right)r^2+\dots$$

For $r$ large compared with both 1 and $u$,

$$\frac{S_1}{S_0}=u\sqrt r\left[1+\frac{3/2-u}{r}+\dots\right].$$

The change from linear to square-root growth therefore involves two scales: $r\sim1$, where the barrier has doubled, and $r\sim u$, where the field in the blocking layer has doubled.

The new barrier is still a triangle if $1+r\le f(u+r)$. For $f<1$ this means

$$r\le\frac{fu-1}{1-f}.$$

Beyond this limit the large-$r$ law must be taken from the trapezoid. Counting the blocking layer alone, its exponent is

$$G=\frac{4\sigma}{3u}\left[1-(1-v)^{3/2}\right],\qquad v\le1.$$

As $\phi_b\to\infty$ at fixed $A$, $u\to1$ and $v\to f$. With $H=1-(1-f)^{3/2}$ and $f<1$,

$$G=\frac{4\sigma}{3}\left[H+\frac{A}{\phi_b}\left(\frac32f\sqrt{1-f}-H\right)+\dots\right].$$

Because $\sigma\propto\sqrt{\phi_b}$, the square-root growth survives with a different coefficient.

## Strong and weak drive

**Strong drive.** In the triangular regime the gain in exponent per relative barrier rise is

$$\phi_b\frac{dS}{d\phi_b}=\frac{4\sigma}{3}\,\frac1u\left(\frac32-\frac1u\right)
=\frac{2\sigma}{u}\left(1-\frac{2}{3u}\right).$$

For large $u$ it falls as $1/u$, with the leading correction $-2/(3u)$. A higher erase voltage thus brings the relative slope $g$ closer to $3/2$ but shrinks the exponent on which it acts. The product peaks at $u=4/3$. If $f<3/4$, the triangular regime begins above this peak, and the gain falls with voltage throughout that regime.

**Weak drive.** For $v<1$, put $w=\sqrt{1-v}$. Differentiating $G$ at fixed voltage and charge gives

$$\frac{d\ln G}{d\ln\phi_b}=\frac{3(1+w)-f(2+w)}{2(1+w)(1+w+w^2)} .$$

With $f\le1$ the numerator is at least $1+2w$, so the slope is positive. Its two ends are

$$\frac{d\ln G}{d\ln\phi_b}=\frac12-\frac f4+\left(\frac14-\frac{7f}{48}\right)v+\dots\qquad(v\to0),$$

$$\frac{d\ln G}{d\ln\phi_b}=\frac32-f-\frac32(1-f)\sqrt{1-v}+\dots\qquad(v\to1^-).$$

The second joins the triangular value $3/2-1/u$ at $u=1/f$. The slope is continuous there, with a square-root approach from the weak-drive side.

## What the current prefactor changes

The Fowler–Nordheim current is proportional to $(E_b^2/\phi_b)e^{-S}$. Its logarithmic derivative is

$$\frac{d\ln J}{d\ln\phi_b}=-\frac32S+\frac Su+\frac2u-1 .$$

A small rise therefore lowers the current if

$$u>u_J=\frac{2S+4}{3S+2}.$$

For large $S$, $u_J=2/3+8/(9S)+\dots$. For small $S$ the formula tends to $2-2S+\dots$, but this end is formal, because WKB tunnelling presumes a large exponent. In the triangular regime $u\ge1$, and $u_J<1$ when $S>2$. Hence $S>2$ is sufficient for the current itself to fall. Since $S$ then grows with $\phi_b$, the conclusion extends to a finite rise within this regime.

## Where the crossovers lie

Solving $u=1+A/\phi_b$ for the voltage gives three marks:

| Mark | Condition | Gate voltage magnitude |
|---|---|---|
| blocking field vanishes | $u=0$ | $qV=W+Q-\phi_b$ |
| formal sign change | $u=2/3$ | $qV=W+Q-\phi_b/3$ |
| triangle begins | $u=1/f$ | $qV=W+Q+\phi_b(1-f)/f$ |

They stand in order of rising voltage. More trapped electrons raise $Q$ and shift all three upward by the same amount. At fixed voltage the triangle is lost when $N$ exceeds

$$N_\triangle=\frac{\varepsilon_b\varepsilon_0}{q^2T_s}\left[qV-W-\phi_b\frac{1-f}{f}\right].$$

For a finite rise, the formal formula gives equal exponents at $u_c=r/[(1+r)^{3/2}-1]$, which is $\tfrac23(1-r/4+\dots)$ for small $r$. The factor $2/3$ therefore belongs to an infinitesimal change of gate.

## Numbers for TaN replaced by platinum

Take a (111) platinum face with work function 5.91 eV (compiled value, Tran 2019). The blocking layer is modelled as corundum with its $c$ axis along the field and relative permittivity 11.614 (compiled value, Stokey 2021). The assumed parameters are:

- a TaN work function of 4.6 eV and an Al₂O₃ electron affinity of 1.5 eV;
- no interface dipole, so that $\phi_b$ is work function minus affinity;
- $W=$ 3.6 eV and a tunnelling mass of 0.3 electron masses;
- relative permittivities of 7.5 for the trap layer and 3.9 for the tunnel layer.

The blocking, trap and tunnel layers are 15 nm, 7 nm and 4.5 nm thick. The erase voltage has magnitude 16 V. A sheet of 5 × 10¹² electrons per cm² sits in the middle of the trap layer.

These inputs give $T_b=$ 39.2 nm, $f=$ 0.382, $Q=$ 1.47 eV and $A=$ 10.9 eV. The barrier rise is 1.31 eV, or $r=$ 0.423.

| Quantity | Model TaN gate | Model Pt gate |
|---|---|---|
| $\phi_b$ (eV) | 3.10 | 4.41 |
| $E_b$ (MV/cm) | 3.58 | 3.91 |
| $u=qE_bT_b/\phi_b$ | 4.53 | 3.48 |
| $v=qE_bt_b/\phi_b$ | 1.73 | 1.33 |
| exponent $S$ | 57.1 | 88.6 |
| triangle begins at $V$ (V) | 10.1 | 12.2 |
| formal sign change at $V$ (V) | 4.03 | 3.60 |

Both gates have $v>1$, so the triangular formulas apply before and after the replacement. The exponent grows by the factor 1.55. The expansion in $r$ gives 1.54 to first order and 1.56 to second order.

With the prefactor included, the model's gate current falls by 13.8 decades. At unchanged $E_b$ the exponent would have risen to 96.9; the stronger field takes back 20.8 percent of that increase. The field in the tunnel layer meanwhile rises from 13.0 to 14.0 MV/cm, so the erase drive there increases too.

The model has $f<3/4$, so in its triangular regime the gain from a small barrier rise shrinks as the erase voltage grows. With the platinum gate at the stated voltage, the triangle persists up to 1.80 × 10¹³ trapped electrons per cm².

The formal sign change can be checked in the same stack. At $u=2/3$ the TaN gate has $v=$ 0.255, which is a trapezoid. The triangle formula gives zero slope there, whereas the trapezoid gives $d\ln G/d\ln\phi_b=$ 0.462. The higher work function still suppresses injection at that point.

The assumed mass changes $S$ in proportion to $\sqrt m$, but leaves $u$, $v$ and $S_1/S_0$ unchanged. The assumed work function, affinity and $W$ set the energies, and hence the voltages in the table. Within the stated premises, none of them can reverse the sign of the change in the tunnelling exponent when $\phi_b$ rises, because the barrier rises by $\delta(1-s/T_b)$ throughout the stack.